# Curvature of Two Misfitting Films Separated by a Shear-Rigid Spacer: verification in Python

```python
"""
Result under test: two films (thickness h, biaxial modulus M, misfits differing
by D) held apart by a shear-rigid spacer of thickness s and negligible in-plane
stiffness bend with curvature
    kappa = 3 D d / (h^2 + 3 d^2),   d = h + s,
and |kappa| falls strictly as s grows.
Misfit = in-plane strain a layer would have if free. Curvature = strain gradient
through the thickness. Also tested: a spacer with stiffness, a spacer with finite
shear modulus G (strip of half-length R), and the membrane energy of a spherical
cap, which limits the small-deflection theory.
Numerical example: lengths in nm, moduli in GPa.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import bmat, diags
from scipy.sparse.linalg import spsolve

GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(6)


def minimize_plate(layers):
    """Layers (z_low, z_high, modulus, misfit): minimize the elastic energy.
    Returns the strain at z = 0 and the curvature."""
    matrix, load = np.zeros((2, 2)), np.zeros(2)
    for low, high, modulus, misfit in layers:
        z = 0.5 * (high + low) + 0.5 * (high - low) * GAUSS_X
        weight = 0.5 * (high - low) * GAUSS_W * modulus
        basis = np.array([np.ones_like(z), z])
        matrix += (basis * weight) @ basis.T
        load += basis @ (weight * misfit)
    return np.linalg.solve(matrix, load)


def sandwich(h, s, modulus, top, bottom, spacer_modulus=0.0,
             spacer_misfit=0.0, top_factor=1.0):
    """Layer list with the origin at the bottom face."""
    return [(0.0, h, modulus, bottom),
            (h, h + s, spacer_modulus, spacer_misfit),
            (h + s, h + s + top_factor * h, modulus, top)]


def curvature_formula(h, s, misfit_difference):
    d = h + s
    return 3 * misfit_difference * d / (h**2 + 3 * d**2)


def second_moment(h, s):
    return h**3 / 6 + h * (h + s)**2 / 2


def decay_length(h, s, shear_to_film_modulus):
    d = h + s
    return np.sqrt(h**3 * s / (2 * shear_to_film_modulus * (h**2 + 3 * d**2)))


def centre_fraction(ratio):
    """1 - 1/cosh(ratio), written without cancellation."""
    return 2 * np.sinh(ratio / 2)**2 / np.cosh(ratio)


def strip_curvature(s, shear, half_length, cells=800):
    """Minimize the energy of half a strip, h = M = 1, top misfit 1, bottom 0.
    Unknowns: two film displacements and the common rotation, zero at x = 0."""
    dx = half_length / cells
    shape = (cells, cells)
    slope = diags([1.0, -1.0], [0, -1], shape=shape) / dx
    mean = diags([0.5, 0.5], [0, -1], shape=shape)
    shear_weight = np.sqrt(shear / s)
    rows = bmat([[slope, None, None],
                 [None, slope, None],
                 [None, None, slope / np.sqrt(6)],
                 [shear_weight * mean, -shear_weight * mean,
                  -shear_weight * (1 + s) * mean]]).tocsc()
    target = np.zeros(4 * cells)
    target[:cells] = 1.0
    solution = spsolve((rows.T @ rows).tocsc(), rows.T @ target)
    x_mid = (np.arange(cells) + 0.5) * dx
    return x_mid, slope @ solution[2 * cells:]


# --- curvature, film stress and monotonic fall, from energy minimization
rng = np.random.default_rng(4)
worst_formula = 0.0
for _ in range(40):
    h, modulus = rng.uniform(0.5, 2.0), rng.uniform(0.5, 3.0)
    top, bottom = rng.uniform(0.2, 1.0), rng.uniform(-1.0, 0.0)
    difference = top - bottom
    stiffness_ratio = rng.uniform(0.0, 1.5)
    spacer_misfit = rng.uniform(-2, 2)
    ideal, stiff = [], []
    for s in np.linspace(0.0, 8.0, 60):
        d = h + s
        strain0, kappa = minimize_plate(sandwich(h, s, modulus, top, bottom))
        expected = curvature_formula(h, s, difference)
        worst_formula = max(worst_formula, abs(kappa / expected - 1))
        mid_strain = strain0 + kappa * (h + s / 2)
        assert abs(mid_strain - (top + bottom) / 2) < 1e-9
        stress = modulus * (strain0 + kappa * (1.5 * h + s) - top)
        stress_formula = -modulus * difference * h**2 / (2 * (h**2 + 3 * d**2))
        assert abs(stress - stress_formula) < 1e-9
        ideal.append(kappa)
        kappa_stiff = minimize_plate(sandwich(
            h, s, modulus, top, bottom, stiffness_ratio * modulus,
            spacer_misfit))[1]
        inverse = d + h**2 / (3 * d) + stiffness_ratio * s**3 / (6 * h * d)
        assert abs(kappa_stiff * inverse / difference - 1) < 1e-8
        stiff.append(kappa_stiff)
    assert np.all(np.diff(ideal) < 0) and np.all(np.diff(stiff) < 0)
assert worst_formula < 1e-9


# --- the maximum of curvature lies at a separation that needs overlapping films
def minus_curvature(d):
    return -minimize_plate([(d / 2 - 0.5, d / 2 + 0.5, 1.0, 1.0),
                            (-d / 2 - 0.5, -d / 2 + 0.5, 1.0, 0.0)])[1]


best_separation = minimize_scalar(minus_curvature, bounds=(0.05, 3.0),
                                  method="bounded",
                                  options={"xatol": 1e-9}).x
assert abs(best_separation - 1 / np.sqrt(3)) < 1e-5

# --- finite shear modulus: profile along the strip
worst_strip = 0.0
for s, shear, half_length in [(1.0, 1 / 300, 12.0), (3.0, 0.01, 12.0),
                              (0.3, 0.001, 6.0)]:
    x, profile = strip_curvature(s, shear, half_length)
    length = decay_length(1.0, s, shear)
    limit = curvature_formula(1.0, s, 1.0)
    expected = limit * (1 - np.cosh(x / length) / np.cosh(half_length / length))
    worst_strip = max(worst_strip, np.max(np.abs(profile - expected)) / limit)
assert worst_strip < 2e-4

# --- the central curvature still falls with s when shear transfer is weak
for shear in (1e-4, 1e-2):
    centre = [strip_curvature(s, shear, 10.0, 300)[1][0]
              for s in (0.1, 0.3, 0.7, 1.2, 2.0, 4.0, 8.0)]
    assert np.all(np.diff(centre) < 0)
s_scan = np.geomspace(0.05, 50.0, 400)
for coupling in np.geomspace(1e-3, 1e3, 25):
    scan = (curvature_formula(1.0, s_scan, 1.0)
            * centre_fraction(1 / decay_length(1.0, s_scan, coupling)))
    assert np.all(np.diff(scan) < 0)
longest_at = minimize_scalar(lambda s: -decay_length(1.0, s, 0.01),
                             bounds=(0.05, 10.0), method="bounded",
                             options={"xatol": 1e-9}).x
assert abs(longest_at - 2 / np.sqrt(3)) < 1e-4


# --- membrane energy of a spherical cap by a Ritz calculation
def cap_energy(poisson):
    """Mean energy per area for E = thickness = R = curvature = 1."""
    r, weight = 0.5 * (GAUSS_X + 1), 0.5 * GAUSS_W
    weight = weight * 2 * r
    powers = (1, 3, 5)
    radial = np.array([p * r**(p - 1) for p in powers])
    hoop = np.array([r**(p - 1) for p in powers])
    bending_strain = r**2 / 2

    def product(a_r, a_t, b_r, b_t):
        density = a_r * b_r + a_t * b_t + poisson * (a_r * b_t + a_t * b_r)
        return np.sum(weight * density) / (1 - poisson**2)

    zero = np.zeros_like(r)
    matrix = np.array([[product(radial[i], hoop[i], radial[j], hoop[j])
                        for j in range(3)] for i in range(3)])
    load = np.array([product(radial[i], hoop[i], bending_strain, zero)
                     for i in range(3)])
    amplitude = np.linalg.solve(matrix, -load)
    return 0.5 * (product(bending_strain, zero, bending_strain, zero)
                  + load @ amplitude)


for poisson in (0.0, 0.25, 0.4):
    assert abs(cap_energy(poisson) * 384 - 1) < 1e-8

# --- worked example: rough typical values, nitride films on a glassy polymer
h = 100.0
young, poisson = 250.0, 0.25
film_modulus = young / (1 - poisson)
difference = 1e-4
radius = 1.0e4
spacer_young, spacer_poisson = 3.0, 0.35
spacer_modulus = spacer_young / (1 - spacer_poisson)
spacer_shear = spacer_young / (2 * (1 + spacer_poisson))
rubber_shear = 1e-3
spacer_misfit = -5e-3
imbalance = 1.05
s_max = 500.0
per_metre = 1 / const.nano
per_angstrom = const.angstrom / const.nano
gpa_nm3_in_ev = const.giga * const.nano**3 / const.e

print(f"film thickness h = {h:.0f} nm; disc radius R = {radius:.0f} nm")
print(f"film Young modulus = {young:.0f} GPa; Poisson ratio = {poisson:.2f}")
print(f"film biaxial modulus M = {film_modulus:.1f} GPa")
print(f"misfit difference = {difference:.1e} (top minus bottom)")
print(f"spacer Young modulus = {spacer_young:.1f} GPa; "
      f"Poisson ratio = {spacer_poisson:.2f}")
print(f"spacer biaxial modulus = {spacer_modulus:.2f} GPa; "
      f"shear modulus = {spacer_shear:.2f} GPa")
print("s (nm) | d (nm) | curvature (1/m) | radius (mm) | |mean film stress| (MPa)")
results = {}
for s in (0.0, 50.0, 100.0, 200.0, s_max):
    strain0, kappa = minimize_plate(
        sandwich(h, s, film_modulus, difference, 0.0))
    stress = film_modulus * (strain0 + kappa * (1.5 * h + s) - difference)
    results[s] = kappa
    print(f"{s:5.0f} | {h + s:5.0f} | {kappa * per_metre:7.1f} | "
          f"{1e3 / (kappa * per_metre):6.3f} | {abs(stress) * 1e3:6.3f}")
print(f"curvature at s = 0: {results[0.0] * per_angstrom:.3e} 1/angstrom")
print(f"curvature at s = 500 nm: {results[s_max] * per_angstrom:.3e} 1/angstrom")
moment_growth = (h + s_max) / h
stiffness_growth = second_moment(h, s_max) / second_moment(h, 0.0)
curvature_fall = results[0.0] / results[s_max]
assert abs(stiffness_growth / moment_growth / curvature_fall - 1) < 1e-8
print(f"from s = 0 to 500 nm: moment grows by factor {moment_growth:.2f}")
print(f"  stiffness grows by factor {stiffness_growth:.2f}")
print(f"  curvature falls by factor {curvature_fall:.2f}")
for s in (0.0, s_max):
    stiffness = film_modulus * second_moment(h, s) * gpa_nm3_in_ev
    print(f"bending stiffness M*I at s = {s:.0f} nm: {stiffness:.3e} eV")
print(f"separation of greatest curvature: d/h = {best_separation:.4f}")

# --- sizes of the neglected effects
with_spacer = minimize_plate(sandwich(
    h, s_max, film_modulus, difference, 0.0, spacer_modulus, spacer_misfit))[1]
print(f"spacer stiffness changes curvature at 500 nm by "
      f"{100 * (with_spacer / results[s_max] - 1):.2f} %")
for s in (0.0, s_max):
    start = results[s]
    bend = film_modulus * second_moment(h, s)
    # derivative of the membrane energy, divided by two like the bending term
    stretch = 2 * cap_energy(poisson) * young * 2 * h * radius**4
    actual = brentq(lambda k: bend * (k / start - 1)
                    + stretch * start**2 * (k / start)**3, 0.0, start,
                    xtol=1e-18)
    print(f"large-deflection change of curvature, spherical cap, at s = {s:.0f} nm: "
          f"{100 * (actual / start - 1):.2f} %")
longest = decay_length(h, longest_at * h, spacer_shear / film_modulus)
print(f"longest edge zone, glassy spacer (strip model): {longest:.0f} nm "
      f"at s = {longest_at * h:.0f} nm")
print(f"  central curvature lost there: "
      f"{1 / np.cosh(radius / longest):.1e} of the whole")
print(f"softened spacer, shear modulus {rubber_shear * 1e3:.0f} MPa (strip model):")
soft = []
for s in (100.0, s_max):
    length = decay_length(h, s, rubber_shear / film_modulus)
    fraction = centre_fraction(radius / length)
    soft.append(results[s] * fraction)
    print(f"  s = {s:.0f} nm: edge zone {length:.0f} nm, fraction kept "
          f"{fraction:.3f}, curvature {soft[-1] * per_metre:.1f} 1/m")
assert soft[1] < soft[0]
unequal = minimize_plate(sandwich(
    h, s_max, film_modulus, difference, 0.0, spacer_modulus, spacer_misfit,
    imbalance))[1]
print(f"top film {100 * (imbalance - 1):.0f} % thicker, spacer misfit "
      f"{spacer_misfit:.1e}, s = 500 nm:")
print(f"  curvature changes by {100 * (unequal / with_spacer - 1):.1f} %")
print(f"largest relative error of curvature formula: {worst_formula:.1e}")
print(f"largest strip-profile error / limiting curvature: {worst_strip:.1e}")
print("no test failed")
```

Output:

```
film thickness h = 100 nm; disc radius R = 10000 nm
film Young modulus = 250 GPa; Poisson ratio = 0.25
film biaxial modulus M = 333.3 GPa
misfit difference = 1.0e-04 (top minus bottom)
spacer Young modulus = 3.0 GPa; Poisson ratio = 0.35
spacer biaxial modulus = 4.62 GPa; shear modulus = 1.11 GPa
s (nm) | d (nm) | curvature (1/m) | radius (mm) | |mean film stress| (MPa)
    0 |   100 |   750.0 |  1.333 |  4.167
   50 |   150 |   580.6 |  1.722 |  2.151
  100 |   200 |   461.5 |  2.167 |  1.282
  200 |   300 |   321.4 |  3.111 |  0.595
  500 |   600 |   165.1 |  6.056 |  0.153
curvature at s = 0: 7.500e-08 1/angstrom
curvature at s = 500 nm: 1.651e-08 1/angstrom
from s = 0 to 500 nm: moment grows by factor 6.00
  stiffness grows by factor 27.25
  curvature falls by factor 4.54
bending stiffness M*I at s = 0 nm: 1.387e+09 eV
bending stiffness M*I at s = 500 nm: 3.780e+10 eV
separation of greatest curvature: d/h = 0.5774
spacer stiffness changes curvature at 500 nm by -0.79 %
large-deflection change of curvature, spherical cap, at s = 0 nm: -0.65 %
large-deflection change of curvature, spherical cap, at s = 500 nm: -0.00 %
longest edge zone, glassy spacer (strip model): 341 nm at s = 115 nm
  central curvature lost there: 3.6e-13 of the whole
softened spacer, shear modulus 1 MPa (strip model):
  s = 100 nm: edge zone 11323 nm, fraction kept 0.294, curvature 135.6 1/m
  s = 500 nm: edge zone 8744 nm, fraction kept 0.421, curvature 69.6 1/m
top film 5 % thicker, spacer misfit -5.0e-03, s = 500 nm:
  curvature changes by 9.0 %
largest relative error of curvature formula: 1.8e-15
largest strip-profile error / limiting curvature: 9.1e-06
no test failed
```
